# Quadratic Stark shift of the contact hyperfine coupling of a donor: verification in Python

```python
# Result under test: a hydrogenic donor (mass m, permittivity eps) in a field F has
#   |psi(0)|^2 / |psi0(0)|^2 = 1 - (31/2) (F/F0)^2 + ...,   F0 = F_atomic m^2/eps^3,
# for the normalized state, so the contact hyperfine coupling A (proportional to the
# density at the nucleus) shifts by dA/A = eta2 F^2 with eta2 = -(31/2)/F0^2.
# Symbols: r, c = cos(theta) spherical coordinates; f = F/F0; psi0, psi1, psi2 = orders
# of the state in f; gamma = transverse/longitudinal mass ratio of a conduction valley.
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln, lpmv

# ---------- symbolic check of the closed-form perturbed state ----------
r, c = sp.symbols("r c", positive=True)
psi0 = sp.exp(-r) / sp.sqrt(sp.pi)
P2 = (3 * c**2 - 1) / 2
shape1 = -r * c * (1 + r / 2)
shape2 = (-sp.Rational(31, 4) + 3 * r**2 / 4 + r**3 / 4 + r**4 / 24
          + (5 * r**2 / 8 + 5 * r**3 / 12 + r**4 / 12) * P2)


def shifted_hamiltonian(psi):
    laplacian = (sp.diff(r**2 * sp.diff(psi, r), r)
                 + sp.diff((1 - c**2) * sp.diff(psi, c), c)) / r**2
    return -laplacian / 2 - psi / r + psi / 2


def mean(function):
    """Expectation value of function(r, c) in the unperturbed ground state."""
    over_angle = sp.expand(sp.integrate(sp.expand(function), (c, -1, 1)))
    return sp.integrate(sp.expand(2 * r**2 * over_angle) * sp.exp(-2 * r), (r, 0, sp.oo))


energy2 = mean(r * c * shape1)
norm1 = mean(shape1**2)
residual1 = shifted_hamiltonian(shape1 * psi0) + r * c * psi0
residual2 = shifted_hamiltonian(shape2 * psi0) + r * c * shape1 * psi0 - energy2 * psi0
assert sp.simplify(residual1 * sp.exp(r)) == 0
assert sp.simplify(residual2 * sp.exp(r)) == 0
assert sp.simplify(2 * mean(shape2) + norm1) == 0
origin2 = shape2.subs(r, 0)
density2 = float(2 * origin2)
orthogonal_part = float(2 * (origin2 - mean(shape2)))
dipolar2 = float(mean(sp.expand((shape1**2 + 2 * (shape2 - origin2)) * P2 / r**3)))

# ---------- numerical basis: Laguerre functions times spherical harmonics ----------
t_nodes, t_weights = np.polynomial.legendre.leggauss(400)
t_nodes = (t_nodes + 1) / 2
X_MAX = 300.0
X = X_MAX * t_nodes**2
XW = X_MAX * t_nodes * t_weights
C, CW = np.polynomial.legendre.leggauss(60)


def make_basis(l_values, m, size, decay, isotropic=True):
    """Reduced radial functions u(x), x = 2*decay*r, and normalized angular functions."""
    u, du, theta, l_list, origin = [], [], [], [], []
    for l in l_values:
        power = l if isotropic else min(l, 1)
        alpha = 2.0 * power + 2.0
        angular = lpmv(m, l, C) * np.sqrt(
            (2 * l + 1) / 2 * np.exp(gammaln(l - m + 1) - gammaln(l + m + 1)))
        for n in range(size):
            norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + alpha + 1)))
            envelope = norm * X**(power + 1) * np.exp(-X / 2)
            value = envelope * eval_genlaguerre(n, alpha, X)
            slope = ((power + 1) / X - 0.5) * value
            if n > 0:
                slope = slope - envelope * eval_genlaguerre(n - 1, alpha + 1, X)
            u.append(value)
            du.append(slope)
            theta.append(angular)
            l_list.append(l)
            origin.append(norm * eval_genlaguerre(n, alpha, 0.0) if l == 0 else 0.0)
    return SimpleNamespace(u=np.array(u), du=np.array(du), theta=np.array(theta),
                           l=np.array(l_list), origin=np.array(origin),
                           decay=decay, radius=X / (2 * decay))


def element(bra, ket, radial, angular):
    radial_part = (bra.u * (XW * radial)) @ ket.u.T
    return radial_part * ((bra.theta * (CW * angular)) @ ket.theta.T)


def kinetic(b):
    radial_part = (b.du * XW) @ b.du.T
    radial_part += (b.l * (b.l + 1))[:, None] * ((b.u * (XW / X**2)) @ b.u.T)
    return 0.5 * (2 * b.decay)**2 * radial_part * ((b.theta * CW) @ b.theta.T)


def response(lmax=2, size=20, decay=0.8, gamma=1.0, along_axis=True,
             mass=1.0, eps=1.0, s_potential=None):
    """Second-order response; an anisotropic mass is moved into the Coulomb term by
    stretching the valley axis, which leaves fractional density changes unaltered."""
    iso = gamma == 1.0
    even = make_basis(range(0, lmax + 1, 2), 0, size, decay, iso)
    odd = make_basis(range(1, lmax + 2, 2), 0 if along_axis else 1, size, decay, iso)
    coulomb = 1 / np.sqrt(1 - (1 - gamma) * C**2)
    h_even, h_odd = [kinetic(b) / mass - element(b, b, 1 / b.radius, coulomb) / eps
                     for b in (even, odd)]
    if s_potential is not None:
        s_only = np.outer(even.l == 0, even.l == 0)
        h_even = h_even + s_only * element(even, even, s_potential(even.radius), 1.0)
    direction = np.sqrt(gamma) * C if along_axis else np.sqrt((1 - C**2) / 2)
    dipole = element(odd, even, odd.radius, direction)
    levels, states = np.linalg.eigh((h_even + h_even.T) / 2)
    ground = states[:, 0]
    first = -np.linalg.solve(h_odd - levels[0] * np.eye(len(h_odd)), dipole @ ground)
    source = -dipole.T @ first
    second = states[:, 1:] @ ((states[:, 1:].T @ source) / (levels[1:] - levels[0]))
    first_norm = first @ first
    unnormalized = 2 * (even.origin @ second) / (even.origin @ ground)
    return SimpleNamespace(e0=levels[0], e2=ground @ dipole.T @ first, norm=first_norm,
                           orthogonal=unnormalized, density=unnormalized - first_norm)


iso = response()
assert abs(iso.e0 + 0.5) < 1e-8
assert abs(iso.e2 - float(energy2)) < 1e-6
assert abs(iso.norm - float(norm1)) < 1e-6
assert abs(iso.orthogonal - orthogonal_part) < 1e-5
assert abs(iso.density - density2) < 1e-5
assert abs(response(along_axis=False).density - density2) < 1e-5
# Explicit mass and permittivity in the Hamiltonian test the field scaling.
test_mass, test_eps = 0.5, 2.0
scaled = response(decay=0.8 * test_mass / test_eps, mass=test_mass, eps=test_eps)
assert abs(scaled.density / (density2 * (test_eps**3 / test_mass**2)**2) - 1) < 1e-6

# ---------- finite fields: full diagonalization ----------
full = make_basis(range(0, 7), 0, 18, 0.8)
h_free = kinetic(full) - element(full, full, 1 / full.radius, 1.0)
h_field = element(full, full, full.radius, C)
dipolar_operator = element(full, full, 1 / full.radius**3, (3 * C**2 - 1) / 2)
free_state = np.linalg.eigh((h_free + h_free.T) / 2)[1][:, 0]
free_density = (full.origin @ free_state)**2
field_step = 0.002
density_ratios, dipolar_ratios = [], []
for multiple in (1, 2, 3):
    field = multiple * field_step
    h_total = h_free + field * h_field
    vectors = np.linalg.eigh((h_total + h_total.T) / 2)[1]
    state = vectors[:, np.argmax(np.abs(free_state @ vectors))]
    density_ratios.append(((full.origin @ state)**2 / free_density - 1) / field**2)
    dipolar_ratios.append((state @ dipolar_operator @ state) / field**2)
density_fit = np.polyfit([1, 4, 9], density_ratios, 2)
dipolar_fit = np.polyfit([1, 4, 9], dipolar_ratios, 2)
density4 = density_fit[1] / field_step**2
assert abs(density_fit[2] - density2) < 2e-3
assert abs(dipolar_fit[2] - dipolar2) < 2e-3

# ---------- tunnelling rate: weak-field formula against complex scaling ----------


def tunnel_rate(f):
    return 4 / f * np.exp(-2 / (3 * f))


wide = make_basis(range(0, 11), 0, 22, 0.8)
t_wide = kinetic(wide)
v_wide = -element(wide, wide, 1 / wide.radius, 1.0)
z_wide = element(wide, wide, wide.radius, C)
turn = np.exp(0.3j)
rate_ratios = []
for field in (0.05, 0.04):
    spectrum = np.linalg.eigvals(t_wide / turn**2 + v_wide / turn + field * turn * z_wide)
    resonance = spectrum[np.argmin(np.abs(spectrum - (-0.5 + float(energy2) * field**2)))]
    rate_ratios.append(-2 * resonance.imag / tunnel_rate(field))
assert 0.4 < rate_ratios[0] < rate_ratios[1] < 1.0

# ---------- worked example: Sb donor in Si, rough typical inputs ----------
eps_si, mass_iso, mass_t, mass_l = 11.7, 0.30, 0.19, 0.92
field_kvcm, coupling_mhz, temperature = 3.0, 190.0, 5.0
binding_mev, splitting_mev = 43.0, 11.0
hartree_mev = const.physical_constants["Hartree energy in eV"][0] * 1e3
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
atomic_kvcm = const.physical_constants["atomic unit of electric field"][0] / 1e5
hbar_mev_s = const.hbar / const.e * 1e3
radius_nm = eps_si / mass_iso * bohr_nm
unit_mev = mass_iso / eps_si**2 * hartree_mev
unit_kvcm = mass_iso**2 / eps_si**3 * atomic_kvcm
f_example = field_kvcm / unit_kvcm
eta2 = density2 / unit_kvcm**2
shift = eta2 * field_kvcm**2

# Central-cell attraction in the s channel, tuned to the rough binding energy.
# The finite basis leaves an error of up to about 1% in the density coefficient, so the
# small difference between the two ranges has no physical meaning.


def central_cell(range_nm, size):
    width = range_nm / radius_nm

    def solve(depth):
        return response(lmax=0, size=size, decay=3.0,
                        s_potential=lambda q: -depth * np.exp(-(q / width)**2))
    target = -binding_mev / unit_mev
    depth = brentq(lambda d: solve(d).e0 - target, 0.0, 1.3 / width**2, xtol=1e-8)
    return solve(depth).density, depth * unit_mev / 1e3


cell_results = {}
for range_nm in (0.2, 0.3):
    coarse = central_cell(range_nm, 30)[0]
    cell_results[range_nm] = central_cell(range_nm, 40)
    assert abs(coarse / cell_results[range_nm][0] - 1) < 0.01
    assert abs(cell_results[range_nm][0]) < abs(density2)

# Anisotropic valley masses; fields along and across the valley axis.
gamma_si = mass_t / mass_l
unit_t_mev = mass_t / eps_si**2 * hartree_mev
unit_t_kvcm = mass_t**2 / eps_si**3 * atomic_kvcm
valley = {}
for along in (True, False):
    small = response(8, 16, 1.3, gamma_si, along)
    valley[along] = response(12, 20, 1.3, gamma_si, along)
    assert abs(small.density / valley[along].density - 1) < 0.01
eta_long = valley[True].density / unit_t_kvcm**2
eta_trans = valley[False].density / unit_t_kvcm**2
eta_valleys = (eta_long + 2 * eta_trans) / 3

# Six-valley repopulation: only the symmetric combination has contact density.
# The valley Stark shifts are those without a central cell, which would reduce them, so
# the repopulation loss is an upper estimate.
f_t = field_kvcm / unit_t_kvcm
stark_long, stark_trans = [valley[a].e2 * unit_t_mev * f_t**2 for a in (True, False)]
symmetric = np.ones(6) / np.sqrt(6)


def repopulation_loss(scale):
    shifts = scale * np.array([stark_long] * 2 + [stark_trans] * 4)
    matrix = np.diag(shifts) - splitting_mev * np.outer(symmetric, symmetric)
    return 1 - (symmetric @ np.linalg.eigh(matrix)[1][:, 0])**2


loss = repopulation_loss(1.0)
# Shifts scale as field squared, so a fourth-order loss grows 100-fold for tenfold shifts.
assert abs(repopulation_loss(100.0) / repopulation_loss(10.0) / 100 - 1) < 0.2

lifetime_s = hbar_mev_s / unit_mev / tunnel_rate(f_example)
exponent = 2 / (3 * f_example)
light_exponent = exponent * np.sqrt(mass_t / mass_iso)
thermal_mev = const.k * temperature / const.e * 1e3
upper_weight = 5 * np.exp(-splitting_mev / thermal_mev)
upper_fraction = upper_weight / (1 + upper_weight)
gain_path_nm = binding_mev / (field_kvcm * 0.1)  # 1 kV/cm is 0.1 mV/nm

print(f"Second-order energy coefficient: {float(energy2):.4f} (donor a.u.)")
print(f"Squared norm of first-order state: {float(norm1):.4f} (donor a.u.)")
print(f"psi2/psi0 at nucleus: {float(origin2):.4f} (donor a.u.)")
print(f"Density coefficient, psi2 orthogonal to psi0: {orthogonal_part:.4f} (donor a.u.)")
print(f"Density coefficient, normalized: {density2:.4f} (donor a.u.)")
print(f"Same from matrix response: {iso.density:.6f} (donor a.u.)")
print(f"Same from finite fields: {density_fit[2]:.5f} (donor a.u.)")
print(f"Fourth-order density coefficient: {density4:.0f} (donor a.u.)")
print(f"Dipolar coefficient <P2/r^3>: {dipolar2:.5f} (donor a.u.)")
print(f"Same from finite fields: {dipolar_fit[2]:.5f} (donor a.u.)")
print(f"True/weak-field tunnel rate at f=0.05: {rate_ratios[0]:.3f}")
print(f"True/weak-field tunnel rate at f=0.04: {rate_ratios[1]:.3f}")
print(f"Input permittivity (rough): {eps_si:.1f}")
print(f"Input isotropic mass (rough): {mass_iso:.2f} electron masses")
print(f"Input field: {field_kvcm:.1f} kV/cm")
print(f"Input contact coupling (rough): {coupling_mhz:.0f} MHz")
print(f"Donor Bohr radius: {radius_nm:.3f} nm")
print(f"Donor Hartree energy: {unit_mev:.2f} meV")
print(f"Model binding energy: {unit_mev / 2:.2f} meV")
print(f"Donor field unit F0: {unit_kvcm:.1f} kV/cm")
print(f"Reduced field f: {f_example:.5f}")
print(f"eta2: {eta2:.4e} cm^2/kV^2 = {eta2 * 100:.4e} um^2/V^2")
print(f"Fractional hyperfine shift: {shift:.4e}")
print(f"Hyperfine shift: {shift * coupling_mhz * 1e3:.1f} kHz")
print(f"Fourth-order fractional shift: {density4 * f_example**4:.2e}")
print(f"Input binding energy of Sb (rough): {binding_mev:.0f} meV")
for range_nm, (coefficient, depth_ev) in cell_results.items():
    print(f"Central cell, range {range_nm:.1f} nm: depth {depth_ev:.2f} eV")
    print(f"  density coefficient {coefficient:.2f} (donor a.u.)")
    print(f"  eta2 {coefficient / unit_kvcm**2:.2e} cm^2/kV^2")
print(f"Input valley masses (rough): {mass_t:.2f}, {mass_l:.2f} electron masses")
print(f"Anisotropic binding energy: {-valley[True].e0 * unit_t_mev:.2f} meV")
print(f"eta2, field along valley axis: {eta_long:.3e} cm^2/kV^2")
print(f"eta2, field across valley axis: {eta_trans:.3e} cm^2/kV^2")
print(f"eta2, average over six valleys: {eta_valleys:.3e} cm^2/kV^2")
print(f"Input valley-orbit splitting (rough): {splitting_mev:.0f} meV")
print(f"Valley Stark energy difference: {(stark_long - stark_trans) * 1e3:.2f} ueV")
print(f"Fractional loss by valley repopulation: {loss:.1e}")
print(f"Tunnelling lifetime, isotropic model: {lifetime_s:.1e} s")
print(f"Tunnelling exponent, isotropic mass: {exponent:.1f}")
print(f"Tunnelling exponent, light mass, same binding: {light_exponent:.1f}")
print(f"Upper valley-state fraction at {temperature:.0f} K: {upper_fraction:.1e}")
print(f"Path to gain the binding energy: {gain_path_nm:.0f} nm")
print("finished without a failed check")
```

It prints:

```
Second-order energy coefficient: -2.2500 (donor a.u.)
Squared norm of first-order state: 5.3750 (donor a.u.)
psi2/psi0 at nucleus: -7.7500 (donor a.u.)
Density coefficient, psi2 orthogonal to psi0: -10.1250 (donor a.u.)
Density coefficient, normalized: -15.5000 (donor a.u.)
Same from matrix response: -15.500000 (donor a.u.)
Same from finite fields: -15.50000 (donor a.u.)
Fourth-order density coefficient: -769 (donor a.u.)
Dipolar coefficient <P2/r^3>: 0.78333 (donor a.u.)
Same from finite fields: 0.78333 (donor a.u.)
True/weak-field tunnel rate at f=0.05: 0.596
True/weak-field tunnel rate at f=0.04: 0.674
Input permittivity (rough): 11.7
Input isotropic mass (rough): 0.30 electron masses
Input field: 3.0 kV/cm
Input contact coupling (rough): 190 MHz
Donor Bohr radius: 2.064 nm
Donor Hartree energy: 59.63 meV
Model binding energy: 29.82 meV
Donor field unit F0: 289.0 kV/cm
Reduced field f: 0.01038
eta2: -1.8564e-04 cm^2/kV^2 = -1.8564e-02 um^2/V^2
Fractional hyperfine shift: -1.6707e-03
Hyperfine shift: -317.4 kHz
Fourth-order fractional shift: -8.93e-06
Input binding energy of Sb (rough): 43 meV
Central cell, range 0.2 nm: depth 3.96 eV
  density coefficient -2.95 (donor a.u.)
  eta2 -3.53e-05 cm^2/kV^2
Central cell, range 0.3 nm: depth 1.55 eV
  density coefficient -2.97 (donor a.u.)
  eta2 -3.56e-05 cm^2/kV^2
Input valley masses (rough): 0.19, 0.92 electron masses
Anisotropic binding energy: 29.65 meV
eta2, field along valley axis: -1.168e-04 cm^2/kV^2
eta2, field across valley axis: -2.330e-04 cm^2/kV^2
eta2, average over six valleys: -1.943e-04 cm^2/kV^2
Input valley-orbit splitting (rough): 11 meV
Valley Stark energy difference: 10.91 ueV
Fractional loss by valley repopulation: 2.2e-07
Tunnelling lifetime, isotropic model: 2.2e+11 s
Tunnelling exponent, isotropic mass: 64.2
Tunnelling exponent, light mass, same binding: 51.1
Upper valley-state fraction at 5 K: 4.1e-11
Path to gain the binding energy: 143 nm
finished without a failed check
```
